**Mode count and thermal energy of a perfectly conducting box**

The program examines the smooth count of electromagnetic modes, $\bar N(k)=Vk^3/(3\pi^2)-(a+b+c)k/(2\pi)+1/2$, for a box with sides $a,b,c$ and volume $V$; $k$ is the wavenumber. It asserts that the mode degeneracies agree with the spectrum of a discretized curl-curl operator, and that the sharp count obeys an identity with integer-lattice counts at five wavenumbers. It also asserts that the TE and TM heat traces have opposite area terms, and that Gaussian-averaged counts, less their bias, reproduce $\bar N$. Direct sums of Planck energies at 300 K and 40 K are compared with the derived formula, including the zero-point and winding terms. For sides of 20, 25 and 30 µm at 300 K the edge term is −11.6 percent of the bulk energy, and the total is 0.5195 eV. Exact modes between plasma plates give a wall-shift factor of 0.66668, against the derived 2/3. With rough gold-like Drude values, the shift of the cavity modes by wall penetration raises the energy of these modes by about 1.1 percent of the bulk energy, if the mean shift at large $k$ is used for all modes; first-order shifts summed mode by mode give about 1.0 percent. This isn't the whole field energy near such walls: the evanescent thermal fields beside a lossy metal are left out, and they can hold more than the bulk energy.

## Numerical verification

```python
# Result under test: the smooth number of electromagnetic modes with
# wavenumber <= k in a perfectly conducting box with sides a, b, c is
#   V k^3/(3 pi^2) - (a+b+c) k/(2 pi) + 1/2     (no wall-area term).
# V: volume, S: wall area, lam = hbar c/(kB T): thermal length.
# Lengths in micrometres (um), wavenumbers in rad/um, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc

pi = np.pi
HBARC = const.hbar * const.c / const.e * 1e6     # eV um
KB = const.k / const.e                           # eV/K
sides = np.array([20.0, 25.0, 30.0])
a, b, c = sides
V = a * b * c
S = 2 * (a * b + b * c + c * a)
edge_sum = sides.sum()


def smooth_count(k):
    return V * k**3 / (3 * pi**2) - edge_sum * k / (2 * pi) + 0.5


# --- Degeneracies from a discretized curl-curl operator -------------------
def difference_matrix(cells, step):
    # interior nodes -> cells, with zero value on both boundary nodes
    d = np.zeros((cells, cells - 1))
    for i in range(cells - 1):
        d[i, i] = 1 / step
        d[i + 1, i] = -1 / step
    return d


def kron3(x, y, z):
    return np.kron(np.kron(x, y), z)


cells = (5, 6, 7)
steps = [side / n for side, n in zip(sides, cells)]
dx, dy, dz = [difference_matrix(n, h) for n, h in zip(cells, steps)]
cx, cy, cz = [np.eye(n) for n in cells]          # identity on cells
nx, ny, nz = [np.eye(n - 1) for n in cells]      # identity on interior nodes
curl = np.block([
    [np.zeros((nx.shape[0] * cells[1] * cells[2],
               cells[0] * ny.shape[0] * nz.shape[0])),
     -kron3(nx, cy, dz), kron3(nx, dy, cz)],
    [kron3(cx, ny, dz),
     np.zeros((cells[0] * ny.shape[0] * cells[2],
               nx.shape[0] * cells[1] * nz.shape[0])),
     -kron3(dx, ny, cz)],
    [-kron3(cx, dy, nz), kron3(dx, cy, nz),
     np.zeros((cells[0] * cells[1] * nz.shape[0],
               nx.shape[0] * ny.shape[0] * cells[2]))]])
operator_values = np.linalg.eigvalsh(curl.T @ curl)
operator_values = operator_values[operator_values > 1e-8]
rule_values = []
for l in range(cells[0]):
    for m in range(cells[1]):
        for n in range(cells[2]):
            zeros = (l == 0) + (m == 0) + (n == 0)
            copies = {0: 2, 1: 1}.get(zeros, 0)
            k2 = sum((2 / h * np.sin(pi * q / (2 * N)))**2
                     for q, N, h in zip((l, m, n), cells, steps))
            rule_values += [k2] * copies
assert len(rule_values) == len(operator_values)
assert np.allclose(np.sort(rule_values), operator_values, atol=1e-10)

# --- Explicit mode list ----------------------------------------------------
K_MAX = 6.0
top = [int(K_MAX * side / pi) + 1 for side in sides]
L, M, N = np.meshgrid(*[np.arange(t + 1) for t in top], indexing="ij")
k_all = pi * np.sqrt((L / a)**2 + (M / b)**2 + (N / c)**2)
is_te = (N >= 1) & (L + M >= 1)
is_tm = (L >= 1) & (M >= 1)
inside = k_all <= K_MAX
k_te = k_all[is_te & inside]
k_tm = k_all[is_tm & inside]
modes = np.sort(np.concatenate([k_te, k_tm]))


def sharp_count(k):
    return np.searchsorted(modes, k, side="right")


# --- Exact identity for sharp counts ---------------------------------------
for k in (0.31, 0.9, 1.7, 2.0, 2.9):
    axes = [np.arange(-int(k * s / pi) - 1, int(k * s / pi) + 2) * pi / s
            for s in sides]
    r2 = (axes[0][:, None, None]**2 + axes[1][None, :, None]**2
          + axes[2][None, None, :]**2)
    full_lattice = np.sum(r2 <= k * k)
    on_axes = sum(np.sum(np.abs(x) <= k) for x in axes)
    assert 4 * sharp_count(k) == full_lattice - on_axes + 2

# --- Heat traces: TE and TM area terms are opposite ------------------------
t = 16.0                                         # um^2
root = np.sqrt(pi * t)
area_te = (a * c + b * c - a * b) / (8 * root**2)
trace_te = np.exp(-t * k_te**2).sum()
trace_tm = np.exp(-t * k_tm**2).sum()
form_te = V / (8 * root**3) + area_te - (a + b + 3 * c) / (8 * root) + 3 / 8
form_tm = V / (8 * root**3) - area_te - (a + b - c) / (8 * root) + 1 / 8
form_sum = V / (4 * root**3) - edge_sum / (4 * root) + 0.5
assert abs(trace_te - form_te) < 1e-8
assert abs(trace_tm - form_tm) < 1e-8
assert abs(trace_te + trace_tm - form_sum) < 1e-8
# the smooth count and the heat trace belong together
laplace = 0.5 + quad(lambda k: np.exp(-t * k * k)
                     * (V * k * k / pi**2 - edge_sum / (2 * pi)),
                     0, 3, epsabs=1e-12)[0]
assert abs(laplace - form_sum) < 1e-8

# --- Gaussian average of the staircase -------------------------------------
width = 0.15


def gaussian_count(k):
    return 0.5 * erfc((modes - k) / (np.sqrt(2) * width)).sum()


for k in (1.0, 1.5, 2.0, 3.0):
    bias = V * k * width**2 / pi**2
    assert abs(gaussian_count(k) - bias - smooth_count(k)) < 1e-3
k0 = 2.0
bulk0 = V * k0**3 / (3 * pi**2)
edge0 = -edge_sum * k0 / (2 * pi)
bias0 = V * k0 * width**2 / pi**2
area0 = (a * c + b * c - a * b) * k0**2 / (8 * pi)
averaged0 = gaussian_count(k0)

window = np.linspace(1, 3, 20001)
deviation = sharp_count(window) - smooth_count(window)
assert abs(deviation.mean()) < 1.0


# --- Thermal energy ---------------------------------------------------------
def direct_energy(T, cutoff=K_MAX):
    k = modes[modes <= cutoff]
    return np.sum(HBARC * k / np.expm1(HBARC * k / (KB * T)))


def smooth_parts(T):
    kt = KB * T
    return (pi**2 * V * kt**4 / (15 * HBARC**3),
            -pi * edge_sum * kt**2 / (12 * HBARC), kt / 2)


def zero_point_energy(radius):
    # sphere of windings, the far region replaced by its integral
    idx = [np.arange(int(radius / s) + 1) for s in sides]
    weight = [np.where(i == 0, 1.0, 2.0) for i in idx]
    r2 = ((idx[0] * a)[:, None, None]**2 + (idx[1] * b)[None, :, None]**2
          + (idx[2] * c)[None, None, :]**2)
    w = (weight[0][:, None, None] * weight[1][None, :, None]
         * weight[2][None, None, :])
    keep = (r2 > 0) & (r2 <= radius**2)
    lattice = np.sum(w[keep] / r2[keep]**2) + 4 * pi / (V * radius)
    return HBARC * (-V * lattice / (16 * pi**2) + pi / 48 * np.sum(1 / sides))


def winding_energy(T, reach=10):
    lam = HBARC / (KB * T)
    j = np.arange(-reach, reach + 1)
    r = np.sqrt((j * a)[:, None, None]**2 + (j * b)[None, :, None]**2
                + (j * c)[None, None, :]**2).ravel()
    R = 2 * r[r > 0]
    u = pi * R / lam
    F3 = -(2 * pi / R) * 2 * pi**3 / lam**3 / (np.tanh(u) * np.sinh(u)**2)
    total = V / (4 * pi**3) * F3.sum()
    for s in sides:
        R1 = 2 * s * np.arange(1, reach + 1)
        F1 = -pi**2 / (lam**2 * np.sinh(pi * R1 / lam)**2)
        total -= s / (4 * pi) * 2 * F1.sum()
    return HBARC * total


T = 300.0
T_cold = 40.0
lam = HBARC / (KB * T)
E_C = zero_point_energy(1800.0)
E_C_shift = E_C - zero_point_energy(900.0)
U_direct = direct_energy(T)
U_shift = U_direct - direct_energy(T, 4.0)
U_bulk, U_edge, U_const = smooth_parts(T)
W_hot = winding_energy(T, 3)
assert abs(U_direct - (U_bulk + U_edge + U_const - E_C + W_hot)) < 1e-8
U_cold = direct_energy(T_cold)
W_cold = winding_energy(T_cold)
U_cold_formula = sum(smooth_parts(T_cold)) - E_C + W_cold
assert abs(U_cold - U_cold_formula) < 1e-8
ratio = -5 * edge_sum * lam**2 / (4 * pi * V)
planck = lambda k: HBARC * k / np.expm1(lam * k)
bulk_quad = quad(lambda k: planck(k) * V * k * k / pi**2, 1e-12, 8)[0]
edge_quad = quad(lambda k: -planck(k) * edge_sum / (2 * pi), 1e-12, 8)[0]
assert abs(edge_quad / bulk_quad - ratio) < 1e-7

# --- Penetrable walls: exact modes between plasma plates, gap = 1 ----------
depth = 1e-6
kp = 1 / depth
kz0 = 2 * pi
nodes, weights = np.polynomial.legendre.leggauss(3)
mean_shift = 0.0
for mu, w in zip((nodes + 1) / 2, weights / 2):
    k_ideal = kz0 / mu
    q2 = k_ideal**2 - kz0**2

    def te(kz):
        return kz * np.cos(kz / 2) + np.sqrt(kp**2 - kz**2) * np.sin(kz / 2)

    def tm(kz):
        eps = 1 - kp**2 / (q2 + kz**2)
        return (kz * np.sin(kz / 2)
                - np.sqrt(kp**2 - kz**2) / eps * np.cos(kz / 2))

    for condition in (te, tm):
        kz = brentq(condition, 6.0, 6.3, xtol=1e-15, rtol=1e-15)
        k_new = np.sqrt(q2 + kz**2)
        mean_shift += w / 2 * (k_new - k_ideal) / k_ideal
plate_S_over_V = 2.0
shift_factor = -mean_shift / (depth * plate_S_over_V)
assert abs(shift_factor - 2 / 3) < 2e-3

plasma_eV, damping_eV = 9.0, 0.05                # rough, gold-like
x_peak = brentq(lambda x: x - 3 * (1 - np.exp(-x)), 1, 5)
photon_eV = x_peak * KB * T
delta0 = HBARC / plasma_eV
delta = delta0 * np.sqrt(1 + 1j * damping_eV / photon_eV)
wall_fraction = 2 * delta.real * S / V
inverse_Q = 4 / 3 * delta.imag * S / V

# --- Output -----------------------------------------------------------------
print(f"sides a, b, c = {a:.0f}, {b:.0f}, {c:.0f} um")
print(f"V = {V:.0f} um^3, S = {S:.0f} um^2, a+b+c = {edge_sum:.0f} um")
print(f"all twelve edges = {4 * edge_sum:.0f} um")
print(f"curl-curl test: {len(operator_values)} nonzero eigenvalues matched")
print(f"lowest mode k = {modes[0]:.4f} rad/um")
print(f"heat trace at t = {t:.0f} um^2: sum {trace_te + trace_tm:.8f}")
print(f"heat trace, three-term formula: {form_sum:.8f}")
print(f"count at k = {k0:.1f} rad/um:")
print(f"  bulk term = {bulk0:.3f}")
print(f"  TE area term = {area0:+.3f}, TM area term = {-area0:+.3f}")
print(f"  edge term = {edge0:.3f}")
print(f"  smooth count = {smooth_count(k0):.3f}")
print(f"  sharp count = {sharp_count(k0)}")
print(f"  Gaussian width s = {width:.2f} rad/um")
print(f"  Gaussian-averaged count = {averaged0:.3f}")
print(f"  smoothing bias = {bias0:.3f}")
print(f"  averaged count minus bias = {averaged0 - bias0:.3f}")
print("sharp minus smooth count, on a grid of k from 1 to 3 rad/um:")
print(f"  mean = {deviation.mean():.3f}, rms = {deviation.std():.3f}")
print(f"  min = {deviation.min():.2f}, max = {deviation.max():.2f}")
print(f"T = {T:.0f} K, kB T = {KB * T:.6f} eV, lambda = {lam:.4f} um")
print(f"  bulk energy = {U_bulk:.6f} eV")
print(f"  edge energy = {U_edge:.6f} eV")
print(f"  edge/bulk = {100 * ratio:.3f} percent")
print(f"  constant term kB T/2 = {U_const:.6f} eV")
print(f"  zero-point energy E_C = {E_C:.8f} eV")
print(f"  E_C shift on doubling lattice radius = {E_C_shift:.1e} eV")
print(f"  winding term W = {W_hot:.1e} eV")
print(f"  sum of all terms = {U_bulk+U_edge+U_const-E_C+W_hot:.8f} eV")
print(f"  direct mode sum = {U_direct:.8f} eV")
print(f"  direct mode sum = {U_direct * const.e:.4e} J")
print(f"  shift, cutoff 4 to 6 rad/um = {U_shift:.1e} eV")
print(f"T = {T_cold:.0f} K: direct sum = {U_cold:.4e} eV")
print(f"  all terms = {U_cold_formula:.4e} eV, W = {W_cold:.4e} eV")
print(f"plate test: shift factor = {shift_factor:.5f} (2/3 expected)")
print(f"rough plasma energy {plasma_eV:.0f} eV, damping {damping_eV:.2f} eV")
print(f"  photon energy at Planck peak = {1000 * photon_eV:.1f} meV")
print(f"  lossless depth = {1000 * delta0:.1f} nm")
print(f"  depth with loss, real part = {1000 * delta.real:.1f} nm")
print(f"  mode energy from large-k wall shift / bulk = {100 * wall_fraction:+.2f} percent")
print(f"  mean 1/Q from wall loss = {inverse_Q:.2e}")
print("all tests passed")
```

It prints:

```
sides a, b, c = 20, 25, 30 um
V = 15000 um^3, S = 3700 um^2, a+b+c = 75 um
all twelve edges = 300 um
curl-curl test: 314 nonzero eigenvalues matched
lowest mode k = 0.1636 rad/um
heat trace at t = 16 um^2: sum 8.37804426
heat trace, three-term formula: 8.37804426
count at k = 2.0 rad/um:
  bulk term = 4052.847
  TE area term = +135.282, TM area term = -135.282
  edge term = -23.873
  smooth count = 4029.474
  sharp count = 4029
  Gaussian width s = 0.15 rad/um
  Gaussian-averaged count = 4097.866
  smoothing bias = 68.392
  averaged count minus bias = 4029.474
sharp minus smooth count, on a grid of k from 1 to 3 rad/um:
  mean = -0.000, rms = 7.946
  min = -33.94, max = 30.10
T = 300 K, kB T = 0.025852 eV, lambda = 7.6329 um
  bulk energy = 0.573742 eV
  edge energy = -0.066502 eV
  edge/bulk = -11.591 percent
  constant term kB T/2 = 0.012926 eV
  zero-point energy E_C = 0.00067976 eV
  E_C shift on doubling lattice radius = -8.6e-09 eV
  winding term W = -1.9e-14 eV
  sum of all terms = 0.51948705 eV
  direct mode sum = 0.51948705 eV
  direct mode sum = 8.3231e-20 J
  shift, cutoff 4 to 6 rad/um = 1.5e-10 eV
T = 40 K: direct sum = 4.2026e-06 eV
  all terms = 4.2014e-06 eV, W = -3.8583e-05 eV
plate test: shift factor = 0.66668 (2/3 expected)
rough plasma energy 9 eV, damping 0.05 eV
  photon energy at Planck peak = 72.9 meV
  lossless depth = 21.9 nm
  depth with loss, real part = 23.1 nm
  mode energy from large-k wall shift / bulk = +1.14 percent
  mean 1/Q from wall loss = 2.35e-03
all tests passed
```
